# Gaussian barriers and the quadratic inverse-temperature term in oxide transistor mobility: a numerical check

```python
"""Thermally activated mobility averaged over Gaussian barriers.

Result under test: for parallel paths
    mu = mu0 * exp(-phi0/kT + sigma^2 / (2 (kT)^2)),
and for other arrangements ln(mu/mu0) = -phi0/kT + C (sigma/kT)^2 with
C = -1/2 in series, 0 in an isotropic 2D square network, and 1/2 - 1/d
in a d-dimensional network of square or cubic type (2d links per node)
with independent links and weak disorder. Other lattices can have a different C.
phi0, sigma: mean and standard deviation of the barriers (meV);
mu0: barrier-free mobility (cm2/Vs); kT: thermal energy (meV).
Negative barriers are 'clamped' when their Boltzmann factor is set to 1.
"""
import numpy as np
from scipy import constants as const
from scipy.fft import fftn, ifftn
from scipy.integrate import quad, trapezoid
from scipy.optimize import brentq
from scipy.special import expit
from scipy.stats import norm

K_MEV = const.k / const.e * 1e3
MU0, PHI0, SIGMA = 50.0, 50.0, 15.0
TEMPS = (300.0, 150.0)
rng = np.random.default_rng(12)


def density(phi):
    return np.exp(-0.5 * ((phi - PHI0) / SIGMA) ** 2) / (SIGMA * np.sqrt(2 * np.pi))


def weighted_integral(T, power=0, sign=-1):
    """Integral of phi^power * exp(sign*phi/kT) over the full Gaussian."""
    kT = K_MEV * T
    centre = PHI0 + sign * SIGMA**2 / kT
    return quad(lambda p: p**power * np.exp(sign * p / kT) * density(p),
                centre - 10 * SIGMA, centre + 10 * SIGMA,
                points=[centre], epsabs=0, epsrel=1e-11, limit=200)[0]


def quadratic_law(T, C=0.5):
    kT = K_MEV * T
    return np.exp(-PHI0 / kT + C * (SIGMA / kT) ** 2)


def clamped_law(T):
    a, s = PHI0 / (K_MEV * T), SIGMA / (K_MEV * T)
    return norm.cdf(-a / s) + np.exp(-a + s * s / 2) * norm.cdf(a / s - s)


def clamped_integral(T):
    kT = K_MEV * T
    low = quad(density, PHI0 - 12 * SIGMA, 0, epsabs=1e-14)[0]
    high = quad(lambda p: np.exp(-p / kT) * density(p), 0, PHI0 + 10 * SIGMA,
                points=[10, 30, 50], epsabs=1e-14, limit=200)[0]
    return low + high


# ---- parallel and series averages, current-weighted barriers, activation energy
activation = {}
for T in TEMPS:
    kT = K_MEV * T
    z0 = weighted_integral(T)
    assert abs(z0 / quadratic_law(T) - 1) < 1e-8
    assert abs(1 / weighted_integral(T, 0, +1) / quadratic_law(T, -0.5) - 1) < 1e-8
    mean = weighted_integral(T, 1) / z0
    variance = weighted_integral(T, 2) / z0 - mean**2
    assert abs(mean - (PHI0 - SIGMA**2 / kT)) < 1e-5
    assert abs(variance - SIGMA**2) < 1e-3
    db = 1e-3 / kT
    T_cold, T_hot = 1 / (K_MEV * (1 / kT + db)), 1 / (K_MEV * (1 / kT - db))
    slope = -(np.log(weighted_integral(T_cold))
              - np.log(weighted_integral(T_hot))) / (2 * db)
    assert abs(slope - mean) < 1e-3
    activation[T] = slope
    assert abs(clamped_integral(T) / clamped_law(T) - 1) < 1e-8

# ---- false minimum of the quadratic law; clamped average stays monotonic
T_MIN = SIGMA**2 / (PHI0 * K_MEV)
assert weighted_integral(0.9 * T_MIN) > weighted_integral(T_MIN)
assert weighted_integral(1.1 * T_MIN) > weighted_integral(T_MIN)
scan = [clamped_integral(T) for T in np.linspace(30, 300, 28)]
assert np.all(np.diff(scan) > 0)


# ---- periodic resistor networks solved from Kirchhoff's equations
def network_conductance(g):
    """g[a] holds the links along axis a; unit mean field along axis 0."""
    d, shape = g.shape[0], g.shape[1:]
    symbol = np.zeros(shape)
    for axis in range(d):
        k = 2 * np.pi * np.fft.fftfreq(shape[axis])
        symbol = symbol + (2 - 2 * np.cos(k)).reshape(
            [-1 if b == axis else 1 for b in range(d)])
    symbol[(0,) * d] = np.inf

    def gradient(u):
        return np.array([np.roll(u, -1, b) - u for b in range(d)])

    def balance(flux):
        return sum(np.roll(flux[b], 1, b) - flux[b] for b in range(d))

    def precondition(r):
        return ifftn(fftn(r) / symbol).real

    field = np.zeros_like(g)
    field[0] = 1.0
    r = -balance(g * field)
    u = np.zeros(shape)
    z = precondition(r)
    p, rz = z.copy(), np.sum(r * z)
    start = rz
    for _ in range(2000):
        Ap = balance(g * gradient(p))
        step = rz / np.sum(p * Ap)
        u += step * p
        r -= step * Ap
        z = precondition(r)
        rz_new = np.sum(r * z)
        if rz_new < 1e-16 * start:
            break
        p = z + (rz_new / rz) * p
        rz = rz_new
    else:
        raise AssertionError("network solver did not converge")
    result = np.mean(g[0] * (1 + gradient(u)[0]))
    assert 1 / np.mean(1 / g[0]) * (1 - 1e-6) <= result
    assert result <= np.mean(g[0]) * (1 + 1e-6)
    return result


def curvature_coefficient(d, size, s, samples):
    """Mean and standard error of C; each sample is paired with its inverse."""
    values = []
    for _ in range(samples):
        x = rng.standard_normal((d,) + (size,) * d)
        pair = [np.log(network_conductance(np.exp(q * s * x))) for q in (1, -1)]
        values.append(np.mean(pair) / s**2)
    return np.mean(values), np.std(values, ddof=1) / np.sqrt(samples)


chain = np.exp(0.6 * rng.standard_normal((1, 100)))
assert abs(network_conductance(chain) * np.mean(1 / chain) - 1) < 1e-6
C3_weak = curvature_coefficient(3, 20, 0.3, 8)
assert abs(C3_weak[0] - (1 / 2 - 1 / 3)) < 0.02  # sampling and s^4 terms
C2, C3 = {}, {}
for T in TEMPS:
    s = SIGMA / (K_MEV * T)
    C2[T] = curvature_coefficient(2, 64, s, 8)
    C3[T] = curvature_coefficient(3, 20, s, 6)
    assert abs(C2[T][0]) < 0.025  # finite-sample noise


# ---- duality of a planar network between two contacts
def contact_conductance(h, v):
    n = len(h)

    def node(i, j):
        return 0 if j == 0 else 1 if j == n else 2 + i * (n - 1) + j - 1

    links = [(node(i, j), node(i, j + 1), h[i, j])
             for i in range(n) for j in range(n)]
    links += [(node(i, j + 1), node(i + 1, j + 1), v[i, j])
              for i in range(n - 1) for j in range(n - 1)]
    lap = np.zeros((2 + n * (n - 1),) * 2)
    for p, q, g in links:
        lap[p, p] += g
        lap[q, q] += g
        lap[p, q] -= g
        lap[q, p] -= g
    volts = np.zeros(len(lap))
    volts[0] = 1.0
    volts[2:] = np.linalg.solve(lap[2:, 2:], -lap[2:, 0])
    return lap[0] @ volts


h = np.exp(1.2 * rng.standard_normal((8, 8)))
v = np.exp(1.2 * rng.standard_normal((7, 7)))
G_direct = contact_conductance(h, v)
G_dual = contact_conductance(1 / h.T, 1 / v.T)
assert abs(G_direct * G_dual - 1) < 1e-9

# ---- neglected effects: Fermi filling, band tail, tunnelling, drain field
MASS, OXIDE_NM, OVERDRIVE = 0.34, 100.0, 5.0
TAIL_DOS, TAIL_WIDTH = 5e10, 20.0  # cm^-2 meV^-1 at the band edge, and meV
BARRIER_NM, DRAIN_V, CHANNEL_UM = 10.0, 0.1, 10.0
DOS = MASS * const.m_e / (np.pi * const.hbar**2) * const.e * 1e-3 * 1e-4
N_GATE = (3.9 * const.epsilon_0 / (OXIDE_NM * 1e-9)
          * OVERDRIVE / const.e * 1e-4)
PHI_GRID = np.linspace(PHI0 - 8 * SIGMA, PHI0 + 8 * SIGMA, 4001)
TAIL_GRID = np.linspace(-400, 0, 4001)


def filled_average(T, n_total, tail_dos):
    """Parallel mobility over mu0 with Fermi filling, and the free fraction.

    All free carriers are placed in a single two-dimensional subband.
    Occupied higher subbands would weaken the effect of filling.
    """
    kT = K_MEV * T

    def free(EF):
        return DOS * kT * np.log1p(np.exp(EF / kT))

    def trapped(EF):
        return trapezoid(tail_dos * np.exp(TAIL_GRID / TAIL_WIDTH)
                         * expit((EF - TAIL_GRID) / kT), TAIL_GRID)

    EF = brentq(lambda E: np.log((free(E) + trapped(E)) / n_total), -2000, 400)
    local = np.log1p(np.exp((EF - np.maximum(PHI_GRID, 0)) / kT))
    moving = DOS * kT * trapezoid(local * density(PHI_GRID), PHI_GRID)
    return moving / n_total, free(EF) / n_total


def tunnelling_factor(T, width_nm):
    """Thermal transmission over its classical value, for an unbounded parabola.

    width_nm is the base width that sets the curvature. At the 10 nm
    width used here, a barrier that ends at its base transmits less than this
    estimate; a much thinner one can transmit more.
    """
    kT = K_MEV * T
    phi_J = PHI0 * 1e-3 * const.e
    hw = (const.hbar * np.sqrt(8 * phi_J / (MASS * const.m_e))
          / (width_nm * 1e-9) / const.e * 1e3)
    total = quad(lambda E: expit(2 * np.pi * (E - PHI0) / hw)
                 * np.exp(-E / kT) / kT, 0, PHI0 + 40 * kT,
                 points=[PHI0 - hw, PHI0, PHI0 + hw], limit=500)[0]
    return total / np.exp(-PHI0 / kT), hw


for T in TEMPS:
    assert abs(filled_average(T, 1e5, 0.0)[0] / clamped_law(T) - 1) < 1e-4
    assert abs(tunnelling_factor(T, 1000.0)[0] - 1) < 1e-3


# ---- quadratic fits of ln(mobility) against 1/kT
def fit(average):
    temps = np.linspace(150, 300, 16)
    c2, c1, c0 = np.polyfit(1 / (K_MEV * temps),
                            np.log([average(T) for T in temps]), 2)
    return -c1, 2 * c2, MU0 * np.exp(c0)


ideal = fit(weighted_integral)
assert abs(ideal[0] - PHI0) < 1e-3 and abs(ideal[1] - SIGMA**2) < 0.05
fits = {
    "full Gaussian": ideal,
    "clamped": fit(clamped_integral),
    "with filling": fit(lambda T: filled_average(T, N_GATE, 0.0)[0]),
    "filling + tail": fit(lambda T: filled_average(T, N_GATE, TAIL_DOS)[0]),
}

# ---- printed results
print(f"mu0 = {MU0:.0f} cm2/Vs, phi0 = {PHI0:.0f} meV, sigma = {SIGMA:.0f} meV")
for T in TEMPS:
    kT = K_MEV * T
    a, s = PHI0 / kT, SIGMA / kT
    print(f"--- T = {T:.0f} K: kT = {kT:.3f} meV")
    print(f"phi0/kT = {a:.4f}, sigma/kT = {s:.4f}, s^2/2 = {s*s/2:.4f}")
    print(f"mobility, single barrier phi0: {MU0*np.exp(-a):.3f} cm2/Vs")
    print(f"mobility, parallel: {MU0*weighted_integral(T):.3f} cm2/Vs")
    print(f"mobility, series: {MU0/weighted_integral(T, 0, 1):.3f} cm2/Vs")
    print(f"mobility, parallel clamped: {MU0*clamped_integral(T):.3f} cm2/Vs")
    print(f"apparent activation energy, parallel: {activation[T]:.2f} meV")
    print(f"share of formula from phi<0: {100*norm.cdf(s-a/s):.2f} %")
    for d, C in ((2, C2[T]), (3, C3[T])):
        print(f"{d}D network: C = {C[0]:.4f} +/- {C[1]:.4f}, "
              f"mobility {MU0*quadratic_law(T, C[0]):.3f} cm2/Vs")
    filled, _ = filled_average(T, N_GATE, 0.0)
    both, free_part = filled_average(T, N_GATE, TAIL_DOS)
    print(f"filling factor on clamped mobility: {filled/clamped_law(T):.3f}")
    print(f"filling + tail factor: {both/clamped_law(T):.3f}, "
          f"free fraction {free_part:.3f}")
    print(f"tunnelling factor at phi0: {tunnelling_factor(T, BARRIER_NM)[0]:.3f}")
    drop = DRAIN_V * 1e3 * BARRIER_NM / (CHANNEL_UM * 1e3)
    print(f"drain drop per barrier / kT: {drop/kT:.4f}")
print("--- general")
print(f"3D network, sigma/kT = 0.3: C = {C3_weak[0]:.4f} +/- {C3_weak[1]:.4f}")
print(f"dual networks: G = {G_direct:.5f}, G_dual = {G_dual:.5f}, "
      f"product = {G_direct*G_dual:.8f}")
print(f"false minimum of quadratic law: {T_MIN:.1f} K")
print(f"at 40 K: quadratic {MU0*weighted_integral(40):.4f}, "
      f"clamped {MU0*clamped_integral(40):.4f} cm2/Vs")
print(f"gate: {OXIDE_NM:.0f} nm SiO2, {OVERDRIVE:.0f} V, n = {N_GATE:.3e} cm^-2")
print(f"mass {MASS:.2f} m_e, band density of states {DOS*1e3:.3e} cm^-2 eV^-1")
print(f"tail: {TAIL_DOS*1e3:.1e} cm^-2 eV^-1 at edge, width {TAIL_WIDTH:.0f} meV")
print(f"barrier width {BARRIER_NM:.0f} nm, curvature quantum "
      f"{tunnelling_factor(300, BARRIER_NM)[1]:.2f} meV")
print(f"drain {DRAIN_V:.1f} V over {CHANNEL_UM:.0f} um channel")
print("--- quadratic fits, 150 to 300 K")
for name, (barrier, width2, prefactor) in fits.items():
    print(f"{name}: phi0 = {barrier:.2f} meV, sigma^2 = {width2:.1f} meV^2, "
          f"mu0 = {prefactor:.2f} cm2/Vs")
print("no test failed")
```

It prints:

```
mu0 = 50 cm2/Vs, phi0 = 50 meV, sigma = 15 meV
--- T = 300 K: kT = 25.852 meV
phi0/kT = 1.9341, sigma/kT = 0.5802, s^2/2 = 0.1683
mobility, single barrier phi0: 7.228 cm2/Vs
mobility, parallel: 8.553 cm2/Vs
mobility, series: 6.108 cm2/Vs
mobility, parallel clamped: 8.549 cm2/Vs
apparent activation energy, parallel: 41.30 meV
share of formula from phi<0: 0.30 %
2D network: C = 0.0012 +/- 0.0017, mobility 7.231 cm2/Vs
3D network: C = 0.1550 +/- 0.0013, mobility 7.615 cm2/Vs
filling factor on clamped mobility: 1.118
filling + tail factor: 0.744, free fraction 0.689
tunnelling factor at phi0: 1.058
drain drop per barrier / kT: 0.0039
--- T = 150 K: kT = 12.926 meV
phi0/kT = 3.8682, sigma/kT = 1.1605, s^2/2 = 0.6733
mobility, single barrier phi0: 1.045 cm2/Vs
mobility, parallel: 2.049 cm2/Vs
mobility, series: 0.533 cm2/Vs
mobility, parallel clamped: 2.040 cm2/Vs
apparent activation energy, parallel: 32.59 meV
share of formula from phi<0: 1.49 %
2D network: C = -0.0037 +/- 0.0019, mobility 1.040 cm2/Vs
3D network: C = 0.1394 +/- 0.0016, mobility 1.261 cm2/Vs
filling factor on clamped mobility: 1.294
filling + tail factor: 0.555, free fraction 0.490
tunnelling factor at phi0: 1.264
drain drop per barrier / kT: 0.0077
--- general
3D network, sigma/kT = 0.3: C = 0.1621 +/- 0.0016
dual networks: G = 1.11320, G_dual = 0.89831, product = 1.00000000
false minimum of quadratic law: 52.2 K
at 40 K: quadratic 0.3247, clamped 0.0715 cm2/Vs
gate: 100 nm SiO2, 5 V, n = 1.078e+12 cm^-2
mass 0.34 m_e, band density of states 1.420e+14 cm^-2 eV^-1
tail: 5.0e+13 cm^-2 eV^-1 at edge, width 20 meV
barrier width 10 nm, curvature quantum 29.94 meV
drain 0.1 V over 10 um channel
--- quadratic fits, 150 to 300 K
full Gaussian: phi0 = 50.00 meV, sigma^2 = 225.0 meV^2, mu0 = 50.00 cm2/Vs
clamped: phi0 = 49.83 meV, sigma^2 = 220.3 meV^2, mu0 = 49.82 cm2/Vs
with filling: phi0 = 45.75 meV, sigma^2 = 215.1 meV^2, mu0 = 47.75 cm2/Vs
filling + tail: phi0 = 59.94 meV, sigma^2 = 264.1 meV^2, mu0 = 53.03 cm2/Vs
no test failed
```
